# Transmission eigenchannels in a nonorthogonal basis: algorithm and error analysis

## Definitions and conventions

A device region \(D\) lies between two periodic leads, \(L\) and \(R\), which do not couple to each other directly. The basis is local, with Hermitian Hamiltonian \(H\) and positive definite overlap \(S\). Electrons are independent and scatter elastically at real energy \(E\), where neither the device nor an isolated lead has a bound state. Define

\[
M=ES-H,\qquad K=H-ES=-M .
\]

A stationary state obeys \(M\psi=0\). If \(g_\ell\) is the retarded inverse of the block of \(M\) in isolated lead \(\ell\), elimination of the leads gives

\[
G=(M_{DD}-\Sigma_L-\Sigma_R)^{-1},\quad
\Sigma_\ell=M_{D\ell}\,g_\ell\,M_{\ell D},\quad
\Gamma_\ell=i(\Sigma_\ell-\Sigma_\ell^\dagger).
\]

The coupling is \(ES_{D\ell}-H_{D\ell}\), overlap included. Below, \(S\), written alone, means \(S_{DD}\) when it acts on device vectors. The spectral matrix of states injected from the left is

\[
A_L=G\,\Gamma_L\,G^\dagger .
\]

An eigenchannel is a combination of these states, with unit incoming flux, for which the transmitted flux is stationary. Fluxes are written without the factor \(1/\hbar\), so they have the unit of energy times squared amplitude.

## Flux when orbitals overlap

Cut the system into a left part \(a\) and a right part \(b\), and define

\[
J=i\psi_a^\dagger K_{ab}\psi_b+\text{h.c.}=-2\,\mathrm{Im}\,\psi_a^\dagger K_{ab}\psi_b .
\]

To see that \(J\) is conserved, move a group of orbitals \(c\) from the right side of the cut to the left, and let \(b\) be what remains. The change of \(J\) is

\[
J_{a|cb}-J_{ac|b}=2\,\mathrm{Im}\left(\psi_c^\dagger K_{ca}\psi_a+\psi_c^\dagger K_{cb}\psi_b\right),
\]

because the \(ab\) terms cancel and \(\mathrm{Im}\,\psi_a^\dagger K_{ac}\psi_c=-\mathrm{Im}\,\psi_c^\dagger K_{ca}\psi_a\). The rows \(c\) of \(K\psi=0\), multiplied by \(\psi_c^\dagger\), say that the bracket equals \(-\psi_c^\dagger K_{cc}\psi_c\), which is real. The change is therefore zero.

The scale of \(J\) follows from a Bloch wave \(\psi_m=\lambda^m\phi\), with \(\lambda=e^{ik}\) and \(k\) the phase per cell. It satisfies \([H(k)-E_kS(k)]\phi=0\), where \(H(k)=H_{00}+\lambda H_{01}+\lambda^{-1}H_{01}^\dagger\), and likewise for \(S(k)\). Differentiate with respect to \(k\) and multiply by \(\phi^\dagger\). The term in \(d\phi/dk\) vanishes since \(\phi^\dagger[H(k)-E_kS(k)]=0\), leaving

\[
\frac{dE}{dk}\,\phi^\dagger S(k)\phi
=\phi^\dagger\left(i\lambda K_{01}-i\lambda^{-1}K_{01}^\dagger\right)\phi=J .
\]

Here \(\phi^\dagger S(k)\phi\) is the norm per cell and \((dE/dk)/\hbar\) the number of cells crossed per unit time. Thus \(J/\hbar\) is the particle current.

The same conservation argument applies to the cross flux \(J_{mn}=i\psi_{m,a}^\dagger K_{ab}\psi_{n,b}-i\psi_{m,b}^\dagger K_{ba}\psi_{n,a}\) of two solutions at one energy. For two lead modes, a shift of the cut by one cell multiplies it by \(\lambda_m^*\lambda_n\), so it vanishes unless \(\lambda_m^*\lambda_n=1\). Propagating modes with different \(\lambda\) carry no cross flux. Modes with equal \(\lambda\) must first be combined to make their flux matrix diagonal.

## Why the spectral matrix contains the scattering states

Let \(\chi\) be a standing wave of the isolated left lead: one incoming mode of unit flux plus its reflection. After the device is attached, the lead equations give

\[
\psi_L=\chi-g_LM_{LD}\psi_D,\qquad \psi_R=-g_RM_{RD}\psi_D .
\]

The retarded \(g_\ell\) adds outgoing waves, so the incoming part is still that of \(\chi\). Insertion into the device rows yields

\[
(M_{DD}-\Sigma_L-\Sigma_R)\psi_D=-M_{DL}\chi
\;\Rightarrow\;\psi_D=-G\,M_{DL}\,\chi .
\]

The normalization of \(\chi\) is fixed as follows. On a half-infinite lead the incoming wave contributes \(\pi\delta(k-k')\phi^\dagger S(k)\phi\) to the norm, which is \(\pi\delta(E-E')\) times its flux. The reflected waves carry the same total flux and contribute as much. For two different incoming modes the cross flux in the isolated lead is zero, so their reflected parts contribute nothing in total. The terms without a delta function cancel, since states of different energy are orthogonal. Hence the states \(\chi\) are mutually orthogonal and each is normalized to \(2\pi\delta(E-E')\). In terms of states normalized to \(\delta(E-E')\), the spectral function \(i(g_L-g_L^\dagger)\) is \(2\pi\) times the sum of their projectors; the factor \(2\pi\) is absorbed by \(\chi\):

\[
i(g_L-g_L^\dagger)=\sum_\chi\chi\chi^\dagger .
\]

Collect the device parts of all left-incident states as columns of \(\Psi\). At real \(E\), \(M_{DL}^\dagger=M_{LD}\), and therefore

\[
\Psi\Psi^\dagger=G\,M_{DL}\,i(g_L-g_L^\dagger)\,M_{LD}\,G^\dagger=G\Gamma_LG^\dagger=A_L .
\]

The rank of \(A_L\) cannot exceed the number of open left modes, however many orbitals the device has.

The transmitted flux follows from the cut between \(D\) and \(R\). Since \(K_{DR}\psi_R=M_{DR}g_RM_{RD}\psi_D=\Sigma_R\psi_D\),

\[
J=i\psi_D^\dagger\Sigma_R\psi_D+\text{h.c.}=\psi_D^\dagger\Gamma_R\psi_D .
\]

With unit-flux outgoing modes and transmission amplitudes \(t\), this means \(\Psi^\dagger\Gamma_R\Psi=t^\dagger t\).

## The algorithm

1. Choose an invertible \(R\) with \(R^\dagger R=S\). The Löwdin choice is \(R=S^{1/2}\).
2. Diagonalize \(RA_LR^\dagger=\sum_l\lambda_lu_lu_l^\dagger\). From here on \(\lambda_l\) denotes these eigenvalues.
3. Keep the eigenvalues that are not numerically zero. Form \(\bar W\) with columns \(\sqrt{\lambda_l}\,u_l\), then \(W=R^{-1}\bar W\).
4. Diagonalize the small matrix \(B=W^\dagger\Gamma_RW\): \(Bc_n=T_nc_n\), \(c_m^\dagger c_n=\delta_{mn}\).
5. The eigenchannels in the original basis are \(\psi_n=Wc_n\).

The factor obeys

\[
WW^\dagger=R^{-1}\bar W\bar W^\dagger(R^{-1})^\dagger=R^{-1}(RA_LR^\dagger)(R^{-1})^\dagger=A_L .
\]

Cyclic permutation of the trace now gives

\[
\sum_nT_n=\mathrm{Tr}\,W^\dagger\Gamma_RW=\mathrm{Tr}\,A_L\Gamma_R
=\mathrm{Tr}\,\Gamma_LG^\dagger\Gamma_RG .
\]

### Independence of the orthogonalization

Suppose \(WW^\dagger=W'W'^\dagger\), both factors having independent columns. Their column spaces coincide with the range of \(A_L\), so \(W'=WV\) with a square matrix \(V\). Then \(W(VV^\dagger-1)W^\dagger=0\). Multiplication by \((W^\dagger W)^{-1}W^\dagger\) from the left and by its adjoint from the right gives \(VV^\dagger=1\). Consequently

\[
B'=V^\dagger BV,\qquad c_n'=V^\dagger c_n,\qquad W'c_n'=WVV^\dagger c_n=\psi_n .
\]

Löwdin and Cholesky factors give the same channels, and so does \(R=1\), which does not orthogonalize at all. The overlap in step 1 supplies a metric in which small eigenvalues are judged; the physical overlap enters through \(M\).

The result also applies to \(W'=\Psi\) when the incident states are linearly independent inside \(D\). Then \(\psi_n=\Psi a_n\) with \(a_n^\dagger a_n=1\): unit incoming flux. If the states are dependent in \(D\), as when several modes feed a one-orbital device, \(\Psi=WQ\) with \(QQ^\dagger=1\). The vector \(a_n=Q^\dagger c_n\) still has unit length. The missing channels have \(T=0\) and vanish in \(D\).

### Bounds and degeneracy

For unit \(c\), the transmitted flux \(c^\dagger Bc=\sum_nT_n|c_n^\dagger c|^2\) is an average of the \(T_n\). It is stationary at the eigenvectors and lies between the smallest and largest \(T_n\). Flux conservation, \(r^\dagger r+t^\dagger t=1\) with \(r\) the reflection amplitudes, gives \(0\le T_n\le1\). With the singular value decomposition \(t=U\tau V_t^\dagger\), the eigenchannels are the columns of \(\Psi V_t\), up to phases, and \(T_n=\tau_n^2\).

When two \(T_n\) coincide, only their common subspace is defined. A perfect ribbon is the extreme case: all \(T_n=1\), and any unitary mixture of the incident modes is a valid set.

### A case solved by hand

Take a perfect chain with one orbital per cell, level \(\varepsilon\), hopping \(\beta\) and neighbour overlap \(s\). Put \(M_0=E-\varepsilon\) and \(M_1=Es-\beta\). A Bloch wave requires \(M_0+M_1(\lambda+\lambda^{-1})=0\). Choose the sign of \(k\) so that \(v=2M_1\sin k>0\), which makes \(\lambda=e^{ik}\) right-moving.

For a one-site device, an outgoing wave to the right has \(\psi_R=\lambda\psi_D\) on the next site, so \(-\Sigma_R\psi_D=M_1\lambda\psi_D\). By symmetry \(\Sigma_L=\Sigma_R=-M_1\lambda\), and

\[
\Gamma_\ell=-iM_1(\lambda-\lambda^*)=v,\qquad
G^{-1}=M_0+2M_1\lambda=M_1(\lambda-\lambda^{-1})=iv .
\]

Thus \(A_L=v/v^2=1/v\), \(W=1/\sqrt v\) and \(T=WvW=1\). The amplitude \(1/\sqrt v\) is that of a unit-flux wave. Leaving \(Es\) out of \(M_1\) would change the broadening.

## Error analysis

**Truncation.** Let \(\mathcal N\) be the set of discarded eigenvalues. For positive semidefinite \(\Gamma_R\), the discarded contribution to the trace is

\[
0\le\sum_{l\in\mathcal N}\lambda_l\,u_l^\dagger(R^{-1})^\dagger\Gamma_RR^{-1}u_l
\le\|\Gamma_R\|\,\|R^{-1}\|^2\sum_{l\in\mathcal N}\lambda_l .
\]

For either orthogonalizing factor, \(\|R^{-1}\|^2\) is the inverse of the smallest eigenvalue of \(S\). A nearly dependent basis therefore weakens the guarantee. Truncation makes the channel sum smaller than the trace, apart from rounding.

**Broadening.** A surface Green function is often computed at \(E+i\eta\). Then \(g^{-1}=(E+i\eta)S-H\) in the lead, and

\[
i(g-g^\dagger)=ig\left[(g^\dagger)^{-1}-g^{-1}\right]g^\dagger=2\eta\,gSg^\dagger .
\]

Where \(g\) stays finite as \(\eta\to0\), this is of order \(\eta\). In the propagating directions the norm of \(g\) over the infinite lead grows and the product stays finite. The eigenvalues of \(RA_LR^\dagger\) then split into a group of open modes and a group of order \(\eta\). Near a subband edge the velocity tends to zero and the separation must be inspected again.

**Close transmissions.** If \(B\) changes by a small \(\delta B\), first-order perturbation theory gives

\[
\delta c_n=\sum_{m\ne n}c_m\frac{c_m^\dagger\,\delta B\,c_n}{T_n-T_m}.
\]

Transmissions may thus be accurate while individual wavefunctions are not. For nearly equal \(T_n\), one should compare subspaces.

**What the sum rule can detect.** The cyclic identity holds for any matrix \(G\) and any positive semidefinite \(\Gamma_L\), right or wrong. It can reveal a lost eigenvalue whose state carries flux into the right lead, or a faulty basis transformation that changes this flux, but not a faulty self-energy. An independent scattering calculation can detect the latter.

## Worked example: a ribbon with two missing orbitals

The model is an armchair graphene ribbon with one \(p_z\) orbital per atom and 25 dimer rows: 2.951 nm wide, period 0.426 nm. The level is zero, nearest-neighbour hopping \(-3.0\) eV and overlap 0.1. Ten cells form the device. Two orbitals are removed, which models two hydrogenated atoms in the limit of a very strong bond to hydrogen: the first of row 10 in cell 5 and the second of row 16 in cell 6, counting along the ribbon. This leaves 498 orbitals.

A Gaussian bump \(U\) of height 0.6 eV and standard deviation 0.4 nm is centred at the start of cell 6, at 0.4 of the width. It acts in cells 4 to 7 and adds \(\tfrac12(U_i+U_j)S_{ij}\) to \(H_{ij}\), so \(H\) and \(S\) do not share eigenvectors. The energy is \(E=1.2\) eV and \(\eta=10^{-7}\) eV.

Four lead modes are open. The orthogonalized spectral matrix has four large eigenvalues, 12.673, 10.760, 7.347 and 6.430 eV\(^{-1}\); the largest of the others is \(1.4\times10^{-7}\) eV\(^{-1}\). A cut at \(10^{-5}\) of the maximum falls well inside this interval. The small eigenproblem gives

\[
T_n=0.99792,\;0.94391,\;0.88671,\;0.06154 .
\]

Their sum before rounding is 2.890077, equal to the trace to the digits shown. The difference is \(-8.2\times10^{-11}\), with the sign expected from truncation.

The single incident lead modes transmit 0.97784, 0.80259, 0.69896 and 0.41069. These add up to the same total, but each lies between the extreme eigenvalues. The strongly reflected channel, with \(T=0.06\), is a superposition of modes; no single mode shows so small a transmission.

The wavefunctions show where this happens. The three cells before the scatterers, the four middle cells and the three behind would hold 30, 40 and 30% of a uniform density. The first channel has 29.8, 40.5 and 29.7%. The fourth has 67.5, 30.9 and 1.7%: its weight lies mostly in front of the scatterers. These are Mulliken weights, the sums of \(\mathrm{Re}\,\psi_i^*(S\psi)_i\) over the orbitals \(i\) of each part.

### Independent verification

The second calculation uses no Green function. Lead modes follow from

\[
K_{01}^\dagger\phi+\lambda K_{00}\phi+\lambda^2K_{01}\phi=0 ,
\]

where \(\lambda\) is again the Bloch factor. In the first two cells of the device, the wave is written as one incoming mode plus reflected modes and modes that decay to the left; in the last two cells, as transmitted modes and modes that decay to the right. The equations \(K\psi=0\) in all cells but the first and the last fix all amplitudes.

The matrix \(K_{01}\) is singular for this ribbon, so the mode equation also has solutions with \(\lambda=0\) or \(\infty\). The matching does not need them: in each pair of adjacent clean cells, the scattering states are combinations of the modes with finite, nonzero \(\lambda\). The third clean cell on each side is a margin.

The squared singular values of \(t\) reproduce all four \(T_n\) to the five decimals given, and \(r^\dagger r+t^\dagger t\) differs from unity by \(1.6\times10^{-14}\). The eigenchannels from the two routes differ by \(1.3\times10^{-7}\) relative to their norm, after removal of phases. The smallest gap between transmissions is 0.054, so degeneracy is no obstacle here. Replacing the Löwdin factor by the Cholesky factor or by \(R=1\) changes the channels by at most \(9.6\times10^{-12}\).

At each internal cut the flux matrix of the channels equals \(\mathrm{diag}(T_n)\) within \(2.9\times10^{-15}\). If \(H\) replaces \(K\) in the flux at a clean cut, the total becomes 2.7789. The factor can be derived: between clean cells each bond has \(K_{ij}=-3.0-1.2\times0.1=-3.12\) eV, whereas \(H_{ij}=-3.0\) eV, and

\[
2.8901\times\frac{3.00}{3.12}=2.7789 .
\]

Two deliberate errors show the reach of the sum rule. Using \(\bar W\) in place of \(W\) in step 4 gives 2.8430, and the disagreement with the trace reveals the error. Omitting \(ES_{D\ell}\) from the lead coupling gives 2.812039 for both the channel sum and the trace. They agree, but the result is 2.7% below the wave-matching value.

Increasing \(\eta\) tenfold shifts the total by \(-5.9\times10^{-8}\), and two further clean cells shift it by \(1.1\times10^{-8}\). Numerical errors are thus negligible beside those of the model.

### Conductance, noise and the real ribbon

A unit-flux state is normalized to \(2\pi\delta(E-E')\), so an energy window \(dE\) contains \(dE/2\pi\) such states per channel, each carrying \(T_n/\hbar\) particles per unit time. The product is \(T_n\,dE/h\). With two spins and a small bias \(V\), \(dE=eV\), the zero-temperature conductance is

\[
\mathcal G=\frac{2e^2}{h}\sum_nT_n=223.93\ \mu\text{S}.
\]

The separate \(T_n\) also determine the shot noise, which the trace alone does not. At zero temperature and small bias the incoming stream is full; each arrival in channel \(n\) is transmitted with probability \(T_n\), giving mean \(T_n\) and variance \(T_n(1-T_n)\). The channels are independent, so the ratio of variance to mean, the Fano factor, is

\[
F=\frac{\sum_nT_n(1-T_n)}{\sum_nT_n}
=\frac{0.0021+0.0529+0.1005+0.0578}{2.8901}=0.074 .
\]

The hopping and overlap are rough values for carbon \(p_z\) orbitals, and a width of 3 nm is realistic for a narrow ribbon. An energy of 1.2 eV above the \(p_z\) level is high for ordinary gating, which moves the Fermi level by roughly some tenths of an eV; it was chosen to open four channels.

Changing one setting at a time, with the scatterers fixed, gives these shifts of the total transmission:

- hopping \(-2.7\) eV: \(+0.163\);
- second-neighbour hopping 0.1 eV: \(-0.078\);
- edge bonds 10% stronger: \(-0.027\);
- overlap set to zero: \(+0.050\);
- thermal average at 300 K: \(-0.002\).

All but the second are taken at, or thermally averaged about, 1.2 eV. Second-neighbour hopping moves the level at which the two bands of bulk graphene meet by \(-0.3\) eV. At that level the sum of the Bloch phases over the nearest neighbours vanishes. Two nearest-neighbour steps lead back to the start in three ways, so the sum over second neighbours is the squared modulus of the nearest-neighbour sum minus 3, which is \(-3\) here. That comparison therefore uses 0.9 eV.

The largest shift in this list is 5.7%. The treatment of the scatterers matters more. If the two orbitals are kept and each is coupled by a hopping of 6 eV to a hydrogen level at \(-0.19\) eV, typical rough values, with no overlap and no bump on the hydrogen, the total rises by 0.24, or 8%. Most of the rise is in the fourth channel, whose transmission goes from 0.06 to 0.26, and the Fano factor goes from 0.074 to 0.10. A hopping of 5 or 7 eV instead of 6 eV makes the rise 0.34 or 0.18. The model therefore supports a total transmission of about 2.9 with an uncertainty of at least 0.3, or a conductance near 0.22 mS; the Fano factor is less certain still. Self-consistent charge, finite bias and inelastic scattering are left out and have not been sized. Real devices also break the assumption of perfect leads, through rough edges and metal contacts. For elastic scattering between these four-mode leads, such disorder could put the total anywhere between 0 and 4. The numerical output follows the text.

## Numbers as computed

```
ribbon width: 2.951 nm, period 0.426 nm
device: 10 cells, 4.26 nm, 498 orbitals
hopping -3.0 eV, overlap 0.1
bump 0.6 eV, Gaussian width 0.4 nm
energy 1.2 eV, broadening 1e-07 eV
overlap matrix eigenvalues: 0.704 to 1.296
open lead channels (Bloch modes): 4
kept eigenvalues of orthogonalized A_L (1/eV): 12.673 10.760 7.347 6.430
largest dropped eigenvalue: 1.4e-07 1/eV
channel 1: T = 0.99792, wave matching 0.99792
  weight before/in/behind scatterers: 29.8 / 40.5 / 29.7 %
channel 2: T = 0.94391, wave matching 0.94391
  weight before/in/behind scatterers: 28.5 / 43.8 / 27.6 %
channel 3: T = 0.88671, wave matching 0.88671
  weight before/in/behind scatterers: 33.0 / 43.1 / 23.9 %
channel 4: T = 0.06154, wave matching 0.06154
  weight before/in/behind scatterers: 67.5 / 30.9 / 1.7 %
transmission of single lead modes: 0.97784 0.80259 0.69896 0.41069
sum of channel transmissions: 2.890077
trace formula: 2.890077
sum minus trace: -8.2e-11
wave-matching total: 2.890077
conductance: 223.93 microsiemens
Fano factor: 0.0738
smallest gap between channel T: 5.4e-02
eigenchannel mismatch, two roads: 1.3e-07
eigenchannel change with factor R: 9.6e-12
spectral matrix mismatch (relative): 7.2e-08
unitarity error of wave matching: 1.6e-14
flux error over all internal cuts: 2.9e-15
total flux if H replaces H - E S: 2.7789
sum without back-transformation: 2.8430
overlap dropped in lead coupling: sum 2.812039, trace 2.812039
shift of total T, broadening x 10: -5.9e-08
shift of total T, two more clean cells: 1.1e-08
shift, edge bonds 10% stronger: -0.0266
shift, second-neighbour hopping 0.1 eV: -0.0784
shift, hopping -2.7 eV: +0.1633
shift, overlap set to zero: +0.0503
shift, thermal average at 300 K: -0.0018
```
